## Ion energies under a half-wave clipped sheath voltage

A sheath in front of a substrate carries N$_2^+$ ions. Its voltage rests on a floor for half of each period and follows a half-sine above that floor for the other half. How does the ion energy distribution at the substrate respond when the amplitude, the floor, the offset of the sine, the frequency or the ion mass is changed, one at a time?

### Premises and notation

The sheath voltage $V(t)>0$ is the potential drop from the sheath edge to the substrate. It is written

$$V(t)=V_c+\max\left(0,\;V_d+V_a\sin\omega t\right),\qquad |V_d|<V_a ,$$

with floor $V_c$, amplitude $V_a$ and offset $V_d$. The half-wave case is $V_d=0$. The ions are singly charged, enter the sheath with zero kinetic energy and cross it without collisions. Their flux at the substrate is constant in time. The transit time $\tau$ satisfies $\omega\tau\ll1$, so in this limit an ion arriving at time $t$ has energy $E=eV(t)$.

The model parameters are assumed: $V_c=$ 20 V, $V_a=$ 100 V, a frequency $\omega/2\pi=$ 50 kHz and an ion current density $J=$ 1 mA/cm².

### From waveform to distribution

Let $f(E)\,dE$ be the fraction of arriving ions with energy between $E$ and $E+dE$. Because the flux is constant, this fraction equals the fraction of the period $T=2\pi/\omega$ that the voltage spends in the corresponding interval. Each passage through $V=E/e$ contributes a time $dE/(e|dV/dt|)$, and a flat part of the waveform contributes a line:

$$f(E)=\frac{1}{eT}\sum_k\frac{1}{|dV/dt|_{t_k}}+w\,\delta(E-eV_c).$$

Here $t_k$ are the passage times in one period and $w$ is the fraction of the period spent on the floor.

Above the floor there are two passages, one rising and one falling. At both,

$$\left|\frac{dV}{dt}\right|=\omega\sqrt{V_a^2-\left(E/e-V_c-V_d\right)^2}.$$

The two equal terms add to

$$f(E)=\frac{1}{\pi\sqrt{(eV_a)^2-(E-eV_c-eV_d)^2}},\qquad eV_c<E<e(V_c+V_d+V_a).$$

The floor is occupied while $\sin\omega t<-V_d/V_a$, which gives

$$w=\frac{1}{\pi}\arccos\frac{V_d}{V_a}.$$

Integrating $f$ from a reference energy $E^*$ inside the continuous range up to the upper edge gives the fraction of ions above $E^*$:

$$P=\frac{1}{\pi}\arccos u,\qquad u=\frac{E^*-eV_c-eV_d}{eV_a}.$$

The same integral over a window of width $\Delta$ just below the upper edge, with the window inside the continuous range, gives

$$q=\frac{1}{\pi}\arccos\left(1-\frac{\Delta}{eV_a}\right).$$

The mean energy is the time average of $eV$. With $r=V_d/V_a$,

$$\langle E\rangle=eV_c+\frac{eV_a}{\pi}\left[r\arccos(-r)+\sqrt{1-r^2}\right].$$

### The starting case

For $V_d=0$ half of the ions form a line at 20.0 eV. The other half fill the range up to 120 eV, where $f$ has an inverse-square-root singularity. The distribution is bimodal, but its two features are separated by $eV_a$. At the lower edge the continuous part stays finite, because the voltage leaves the floor with the nonzero slope $\omega V_a$.

The mean energy is $eV_c+eV_a/\pi=$ 51.8 eV. With $E^*=$ 80 eV and $\Delta=$ 5 eV, chosen as measures of the high-energy part, $P=$ 0.295 and $q=$ 0.101.

### Change 1: a larger amplitude

The amplitude is raised by 20 V, with floor and offset fixed.

**Reasoning.** The floor half of the period is untouched, so the line keeps its energy and its weight. The upper edge rises by the full $e\,\Delta V_a$. The mean rises by $e\,\Delta V_a/\pi$, since the average of the half-sine over a whole period is $V_a/\pi$. More ions exceed $E^*$, because a smaller value of $\sin\omega t$ now suffices.

The content of the upper window moves the other way. At a phase $\varphi$ from the crest, the voltage lies below its maximum by $V_a(1-\cos\varphi)\approx V_a\varphi^2/2$. The window is therefore occupied for a phase range proportional to $\sqrt{\Delta/(eV_a)}$ when $\Delta\ll eV_a$. A larger amplitude makes the voltage pass through the window faster, and $q$ should fall by the factor $\sqrt{V_a/(V_a+\Delta V_a)}=$ 0.913.

**Calculation.** The upper edge moves to 140 eV and the mean rises by 6.37 eV. The fraction $P$ grows from 0.295 to 0.333, while $q$ falls from 0.101 to 0.0922, a factor of 0.912. The mean energy rises although the fixed window at the top holds fewer ions.

### Change 2: a higher floor

The floor is raised by 10 V, with $V_a$ and $V_d=0$ fixed.

**Reasoning.** The same voltage is added at every instant, so the whole distribution shifts rigidly by $e\,\Delta V_c$. The separation, the line weight and $q$ do not change. The mean rises by the full $e\,\Delta V_c$, whereas an equal increase of the amplitude would raise it by $1/\pi$ of that amount.

The ions that newly exceed $E^*$ come from an interval of width $e\,\Delta V_c$ just below it. To first order their fraction is $f(E^*)\,e\,\Delta V_c=$ 0.0398.

**Calculation.** The line moves to 30.0 eV, the upper edge to 130 eV and the mean to 61.8 eV. The fraction above $E^*$ becomes 0.333, an increase of 0.0382. This is smaller than the first-order estimate because $f$ at the energies just below $E^*$ is smaller than at $E^*$ itself.

### Change 3: a positive offset before clipping

The sine is shifted up by $V_d=$ 10 V, while the clipping floor stays at its original value.

**Reasoning.** The line cannot move, because its energy is fixed by $V_c$. It loses weight, because the voltage leaves the floor earlier and returns to it later. Each of these two phase shifts is $\arcsin(V_d/V_a)$, so for small offsets the weight changes by

$$\Delta w\approx-\frac{V_d}{\pi V_a}.$$

The upper edge rises by $eV_d$, and so does the separation of the two features.

For the mean, the part of the period that was already above the floor contributes $eV_d/2$. The two newly opened phase intervals add small triangles of height $V_d$ and phase width $V_d/V_a$. Their areas, divided by $2\pi$, add $eV_d^2/(2\pi V_a)$. Together,

$$\Delta\langle E\rangle\approx\frac{eV_d}{2}+\frac{eV_d^2}{2\pi V_a}.$$

This estimate is 5.16 eV, and that for the weight is −0.0318.

**Calculation.** The full formulas give a mean higher by 5.16 eV and a weight changed by −0.0319. The line now holds a fraction 0.468 of the ions, and the upper edge lies at 130 eV.

### Change 4: an offset that removes the clipping

The offset is now raised until $V_d$ reaches $V_a$.

**Reasoning.** The voltage then touches the floor for an instant in each period, and the line weight goes to zero. The slope at the lower edge also goes to zero, so the finite edge of the continuous part turns into a second singularity. The waveform has become a full sine about $\bar V=V_c+V_a$, and the distribution is

$$f(E)=\frac{1}{\pi\sqrt{(eV_a)^2-(E-e\bar V)^2}}.$$

Its two edge singularities are separated by $2eV_a$. Removing the clipping by this route doubles the separation.

**Calculation.** The edges lie at 20.0 eV and 220 eV. The mean is 120 eV, and a fraction 0.631 of the ions exceeds $E^*$.

### Change 5: frequency and ion mass

**Reasoning.** Doubling $\omega$ doubles every slope $|dV/dt|$ and halves the period, so $f$ is unchanged. Replacing N$_2^+$ by N$^+$ at the same waveform also leaves $f$ unchanged, since $E=eV(t)$ contains no mass. Both changes act on the premise $\omega\tau\ll1$.

To find $\tau$, take the sheath at a fixed voltage $V$, free of electrons and with the ion current density $J$. Let $x$ run from the sheath edge to the substrate at $x=s$. The potential drop up to $x$ is then $V(x/s)^{4/3}$ (Child's law), with

$$J=\frac{4\varepsilon_0}{9}\sqrt{\frac{2e}{M}}\,\frac{V^{3/2}}{s^2}.$$

The ion speed is $\sqrt{2eV/M}\,(x/s)^{2/3}$. Integrating $dx$ over the speed gives

$$\tau=3s\sqrt{\frac{M}{2eV}}=\left[\frac{2\varepsilon_0}{J}\sqrt{\frac{2MV}{e}}\right]^{1/2}.$$

At fixed $J$ the transit time scales as $(MV)^{1/4}$, so it is longest at the crest of the voltage. Halving the mass at fixed $J$ and $V$ widens the sheath by $2^{1/4}$ and raises the speed at each $x/s$ by $2^{1/2}$. The transit time therefore falls by $2^{1/4}$.

**Calculation.** For N$_2^+$ with mass 28.0 amu at the crest of the starting waveform, $s=$ 1.17 mm and $\tau=$ 122 ns, which gives $\omega\tau=$ 0.0382. Doubling the frequency raises this to 0.0764. Replacing the ion by N$^+$ with mass 14.0 amu, at the original frequency, lowers it to 0.0321. All three values are below one tenth.

### Telling the changes apart

| Case | Line (eV) | Line weight | Upper edge (eV) | Mean (eV) | $P$ | $q$ |
|---|---|---|---|---|---|---|
| Start | 20.0 | 0.500 | 120 | 51.8 | 0.295 | 0.101 |
| Larger amplitude | 20.0 | 0.500 | 140 | 58.2 | 0.333 | 0.0922 |
| Higher floor | 30.0 | 0.500 | 130 | 61.8 | 0.333 | 0.101 |
| Positive offset | 20.0 | 0.468 | 130 | 57.0 | 0.333 | 0.101 |

The first three changes lead to the same $P$, because each brings $u$ to $1/2$. A count of ions above $E^*$ therefore cannot tell which of them was made. The line can: a shifted line means a higher floor, and a line of reduced weight at its old energy means a positive offset. If the line is unchanged while the upper edge has risen, the amplitude has grown.